**Scharfetter-Gummel and central fluxes compared**

The program examines the electron flux \(F=(D/h)[B(-\delta)n_i-B(\delta)n_{i+1}]\), where \(B(x)=x/(e^x-1)\), \(n_i\) is the density at node \(i\), \(D\) the diffusion coefficient, \(h\) the cell width and \(\delta\) the potential rise per cell in units of \(kT/e\). It asserts that this flux agrees with direct integration of the cell equation and that the scheme reproduces Boltzmann equilibrium on an unequal mesh. It also asserts nodal agreement with quadrature in a uniform field and second-order convergence of the flux for one curved potential. For central differences it asserts alternating density increments at tested drops above \(2kT/e\), none at tested drops below, and a flat solution for equal end densities. In 400 random steady and implicit-Euler problems the Scharfetter-Gummel density stays positive, while central differences give a negative density in 399. In the ten-cell example \(\delta=3.09\), and the central density reaches \(-0.93\times10^{10}\) cm⁻³ although its flux has a relative error of only \(-1.9\times10^{-6}\). At the equilibrium potential step, central differences produce a spurious flux of \(-2.6\times10^{13}\) cm⁻² s⁻¹.

## Check in Python

```python
# Result under test: the Scharfetter-Gummel (SG) electron flux
#   F = (D/h) [B(-delta) n_i - B(delta) n_(i+1)],  B(x) = x/(exp(x)-1),
# is exact in equilibrium and keeps densities positive in steady states and
# implicit Euler steps. In a uniform field without source or loss, the central
# flux gives a steady density with alternating increments if |delta| > 2 and
# the end densities differ.
# n: electron density, D: diffusion constant, h: cell width,
# psi = e*phi/(kT): scaled potential, delta: rise of psi across one cell,
# F: electron number flux along +x, u = n*exp(-psi).
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded


def bernoulli(x):
    x = np.asarray(x, dtype=float)
    size = np.abs(x)
    safe = np.where(size == 0, 1.0, size)
    positive = np.where(size == 0, 1.0,
                        safe * np.exp(-safe) / (-np.expm1(-safe)))
    return np.where(x < 0, positive + size, positive)


def weight(x, scheme):
    return bernoulli(x) if scheme == "SG" else 1 - np.asarray(x) / 2


def edge_fluxes(n, psi, h, D, scheme):
    delta = np.diff(psi)
    return D / h * (weight(-delta, scheme) * n[:-1]
                    - weight(delta, scheme) * n[1:])


def solve_density(psi, h, D, n_left, n_right, scheme, source=0.0, loss=0.0):
    """Solve F_right - F_left + loss*n = source at the interior nodes."""
    delta = np.diff(psi)
    to_right = D / h * weight(-delta, scheme)
    to_left = D / h * weight(delta, scheme)
    m = len(psi) - 2
    bands = np.zeros((3, m))
    bands[0, 1:] = -to_left[1:-1]
    bands[1] = to_right[1:] + to_left[:-1] + loss
    bands[2, :-1] = -to_right[1:-1]
    rhs = np.zeros(m) + source
    rhs[0] += to_right[0] * n_left
    rhs[-1] += to_left[-1] * n_right
    inner = solve_banded((1, 1), bands, rhs)
    return np.concatenate(([n_left], inner, [n_right]))


def weighted_length(psi_function, a, b):
    return quad(lambda x: np.exp(-psi_function(x)), a, b,
                epsabs=0, epsrel=1e-11, limit=200)[0]


# Bernoulli function against high-precision arithmetic
mp.mp.dps = 40
for x in (-600.0, -3.0, -1e-9, 1e-12, 1e-5, 0.7, 40.0, 600.0):
    reference = mp.mpf(x) / mp.expm1(mp.mpf(x))
    assert abs(float(mp.mpf(float(bernoulli(x))) / reference - 1)) < 1e-13
assert bernoulli(0.0) == 1
tiny = 1e-9
naive_error = abs(tiny / (np.exp(tiny) - 1)
                  / float(mp.mpf(tiny) / mp.expm1(mp.mpf(tiny))) - 1)
assert naive_error > 1e-9

# SG flux against direct integration of the differential equation in a cell
for delta in (-4.0, 0.0, 0.5, 3.1):
    f = edge_fluxes(np.array([1.0, 2.5]), np.array([0.0, delta]),
                    1.0, 1.0, "SG")[0]
    path = solve_ivp(lambda s, n: delta * n - f, (0, 1), [1.0],
                     method="DOP853", rtol=1e-11, atol=1e-12)
    assert abs(path.y[0, -1] - 2.5) < 1e-8

# Worked example: uniform field
T = 300.0                     # K
mobility = 1000.0             # cm^2/(V s)
length = 10e-4                # cm
rise = 0.8                    # V
n0, nN = 1e10, 1e11           # cm^-3
cells = 10
VT = const.k * T / const.e
D = mobility * VT
h = length / cells
delta = rise / VT / cells
psi = delta * np.arange(cells + 1)
nodes = h * np.arange(cells + 1)


def psi_uniform(x):
    return rise / VT * x / length


total = weighted_length(psi_uniform, 0, length)
uN = nN * np.exp(-rise / VT)
exact = np.array([n0] + [
    np.exp(psi_uniform(x)) * (n0 * weighted_length(psi_uniform, x, length)
                              + uN * weighted_length(psi_uniform, 0, x)) / total
    for x in nodes[1:-1]] + [nN])
exact_flux = D * (n0 - uN) / total
sg = solve_density(psi, h, D, n0, nN, "SG")
central = solve_density(psi, h, D, n0, nN, "central")
sg_flux = edge_fluxes(sg, psi, h, D, "SG").mean()
central_flux = edge_fluxes(central, psi, h, D, "central").mean()
assert np.allclose(sg, exact, rtol=1e-8, atol=0)
assert abs(sg_flux / exact_flux - 1) < 1e-8
rho = (2 + delta) / (2 - delta)
increments = np.diff(central)
assert np.allclose(increments[1:] / increments[:-1], rho, rtol=1e-5)
powers = rho ** np.arange(cells + 1)
assert np.allclose(central, n0 + (nN - n0) * (powers - 1) / (powers[-1] - 1),
                   rtol=1e-8)
assert central.min() < 0 < sg.min()

# SG as central differencing with enhanced diffusion only
diffusion_factor = delta / 2 / np.tanh(delta / 2)
rebuilt = D / h * (-diffusion_factor * np.diff(sg)
                   + delta * (sg[1:] + sg[:-1]) / 2)
assert np.allclose(rebuilt, exact_flux, rtol=1e-8)

# Oscillation threshold, for both field directions
for size in (0.5, 1.9, 2.1, 3.5):
    for drop in (size, -size):
        grid = drop * np.arange(7)
        for scheme in ("SG", "central"):
            step = np.diff(solve_density(grid, 1.0, 1.0, 1.0, 10.0, scheme))
            changes = np.sum(step[1:] * step[:-1] < 0)
            expected = 5 if scheme == "central" and size > 2 else 0
            assert changes == expected
flat = solve_density(3.0 * np.arange(7), 1.0, 1.0, 1.0, 1.0, "central")
assert np.allclose(flat, 1.0)
limit = solve_density(2.0 * np.arange(7), 1.0, 1.0, 1.0, 10.0, "central")
assert np.allclose(limit[:-1], 1.0)

# Threshold for negative density in a long chain
R = nN / n0
negative_drop = 2 * R / (R - 2)
for factor, is_negative in ((0.98, False), (1.02, True)):
    chain = solve_density(factor * negative_drop * np.arange(31),
                          1.0, 1.0, 1.0, R, "central")
    assert (chain.min() < 0) == is_negative

# Positivity on random meshes and potentials, steady and implicit Euler
rng = np.random.default_rng(4)
trials, central_failures = 400, 0
for trial in range(trials):
    p = rng.uniform(-5, 5, 13)
    widths = rng.uniform(0.5, 2.0, 12)
    left, right = rng.uniform(0.1, 2.0, 2)
    volumes = (widths[1:] + widths[:-1]) / 2
    implicit = trial % 2 == 1
    if implicit:
        old = rng.uniform(0, 1, 11) * (rng.uniform(0, 1, 11) > 0.5)
        loss = volumes / rng.uniform(0.01, 10)
        source = loss * old
    else:
        loss, source = 0.0, volumes * rng.uniform(0, 0.1, 11)
    n = solve_density(p, widths, 1.0, left, right, "SG", source, loss)
    assert n.min() > 0
    if not implicit:
        u_min = min(left * np.exp(-p[0]), right * np.exp(-p[-1]))
        assert np.all(n >= np.exp(p) * u_min * (1 - 1e-8))
    other = solve_density(p, widths, 1.0, left, right, "central", source, loss)
    central_failures += int(other.min() < 0)
assert central_failures > 0

# Explicit Euler: a single occupied node finds the time-step limit
dt_limit = h**2 / (D * delta / np.tanh(delta / 2))
spike = np.zeros(cells + 1)
spike[5] = 1.0
for factor, is_negative in ((0.999, False), (1.001, True)):
    change = np.diff(edge_fluxes(spike, psi, h, D, "SG"))
    updated = spike[1:-1] - factor * dt_limit / h * change
    assert (updated.min() < 0) == is_negative


# Curved potential out of equilibrium: second-order flux error
def psi_curved(x):
    return 6 * x + 4 * np.sin(np.pi * x)


curved_flux = ((1.0 - 3.0 * np.exp(-psi_curved(1.0)))
               / weighted_length(psi_curved, 0, 1))
errors = []
for count in (20, 40, 80):
    p = psi_curved(np.linspace(0, 1, count + 1))
    n = solve_density(p, 1 / count, 1.0, 1.0, 3.0, "SG")
    flux = edge_fluxes(n, p, 1 / count, 1.0, "SG").mean()
    errors.append(abs(flux / curved_flux - 1))
order = np.log2(errors[1] / errors[2])
assert abs(order - 2) < 0.1

# Equilibrium potential step on an unequal mesh
x_step = np.array([0, 2, 3.5, 4.5, 5.2, 6, 7.5, 10.0])      # micrometre
phi_step = 0.25 * (np.tanh(x_step - 5) - np.tanh(-5.0))
phi_step *= 0.5 / phi_step[-1]
psi_step = phi_step / VT
h_step = np.diff(x_step) * 1e-4
boltzmann = 1e3 * np.exp(psi_step)
eq_sg = solve_density(psi_step, h_step, D, boltzmann[0], boltzmann[-1], "SG")
eq_central = solve_density(psi_step, h_step, D,
                           boltzmann[0], boltzmann[-1], "central")
eq_error = np.max(np.abs(eq_sg / boltzmann - 1))
assert eq_error < 1e-10
assert np.max(np.abs(eq_central / boltzmann - 1)) > 0.1
eq_central_flux = edge_fluxes(eq_central, psi_step, h_step, D, "central").mean()

# Upper bound of the potential made by the electrons between fixed contacts
permittivity = 10 * const.epsilon_0 / 100                   # F/cm
space_charge = const.e * nN * length**2 / (8 * permittivity)
assert space_charge < 0.2 * VT

print(f"temperature {T:.0f} K, kT/e = {VT*1e3:.3f} mV")
print(f"mobility {mobility:.0f} cm^2/(V s), D = {D:.3f} cm^2/s")
print(f"length {length*1e4:.0f} um, potential rise {rise:.1f} V")
print(f"end densities {n0:.1e}, {nN:.1e} cm^-3")
print(f"space-charge potential bound {space_charge*1e3:.2f} mV (eps_r = 10)")
print(f"cells {cells}, h = {h*1e4:.1f} um, drop {rise/cells*1e3:.1f} mV")
print(f"delta = {delta:.4f}, 2kT/e = {2*VT*1e3:.2f} mV")
print(f"B(delta) = {float(bernoulli(delta)):.5f}, "
      f"B(-delta) = {float(bernoulli(-delta)):.5f}")
print(f"increment ratio: central {rho:.4f}, exact {np.exp(delta):.4f}")
print(f"SG diffusion factor {diffusion_factor:.4f}")
print("node; density exact, SG, central (1e10 cm^-3)")
for i in range(cells + 1):
    print(f"{i:2d} {exact[i]/1e10:9.5f} {sg[i]/1e10:9.5f} "
          f"{central[i]/1e10:9.5f}")
print(f"SG number flux {sg_flux:.5e} cm^-2 s^-1")
print(f"SG current density J = {-const.e*sg_flux*1e3:.5f} mA/cm^2")
print(f"central flux relative error {central_flux/exact_flux-1:.2e}")
print(f"explicit Euler limit {dt_limit*1e12:.2f} ps")
print(f"cells at threshold {rise/(2*VT):.3f}")
print(f"long-chain negative-density threshold delta = {negative_drop:.3f}")
print("cells; delta; lowest central density (1e10 cm^-3)")
for count in (10, 12, 15, 16, 20):
    d = rise / VT / count
    n = solve_density(d * np.arange(count + 1), length / count, D,
                      n0, nN, "central")
    assert (n.min() < n0 * (1 - 1e-9)) == (d > 2)
    print(f"{count:2d} {d:.4f} {n.min()/1e10:.5f}")
print("equilibrium: x (um); phi (V); Boltzmann, SG, central (cm^-3)")
for i in range(len(x_step)):
    print(f"{x_step[i]:4.1f} {phi_step[i]:.5f} {boltzmann[i]:.4e} "
          f"{eq_sg[i]:.4e} {eq_central[i]:.4e}")
print(f"largest equilibrium cell drop {np.diff(psi_step).max():.3f} kT/e")
print(f"SG equilibrium relative error {eq_error:.1e}")
print(f"central spurious flux {eq_central_flux:.3e} cm^-2 s^-1")
print(f"random cases {trials}: central negative in {central_failures}, SG in 0")
print(f"curved potential, flux errors at 20, 40, 80 cells: "
      f"{errors[0]:.2e}, {errors[1]:.2e}, {errors[2]:.2e}")
print(f"observed order {order:.3f}")
print(f"naive B relative error at x = {tiny:.0e}: {naive_error:.1e}")
print("success")
```

Output:

```
temperature 300 K, kT/e = 25.852 mV
mobility 1000 cm^2/(V s), D = 25.852 cm^2/s
length 10 um, potential rise 0.8 V
end densities 1.0e+10, 1.0e+11 cm^-3
space-charge potential bound 2.26 mV (eps_r = 10)
cells 10, h = 1.0 um, drop 80.0 mV
delta = 3.0945, 2kT/e = 51.70 mV
B(delta) = 0.14682, B(-delta) = 3.24136
increment ratio: central -4.6545, exact 22.0770
SG diffusion factor 1.6941
node; density exact, SG, central (1e10 cm^-3)
 0   1.00000   1.00000   1.00000
 1   1.00000   1.00000   0.99999
 2   1.00000   1.00000   1.00004
 3   1.00000   1.00000   0.99981
 4   1.00000   1.00000   1.00088
 5   1.00000   1.00000   0.99588
 6   1.00004   1.00004   1.01917
 7   1.00084   1.00084   0.91075
 8   1.01847   1.01847   1.41543
 9   1.40766   1.40766  -0.93361
10  10.00000  10.00000  10.00000
SG number flux 8.00000e+15 cm^-2 s^-1
SG current density J = -1.28174 mA/cm^2
central flux relative error -1.89e-06
explicit Euler limit 114.17 ps
cells at threshold 15.473
long-chain negative-density threshold delta = 2.500
cells; delta; lowest central density (1e10 cm^-3)
10 3.0945 -0.93361
12 2.5788 -0.13765
15 2.0630 0.86039
16 1.9341 1.00000
20 1.5473 1.00000
equilibrium: x (um); phi (V); Boltzmann, SG, central (cm^-3)
 0.0 0.00000 1.0000e+03 1.0000e+03 1.0000e+03
 2.0 0.00121 1.0481e+03 1.0481e+03 2.0745e+08
 3.5 0.02369 2.5004e+03 2.5004e+03 7.9535e+08
 4.5 0.13446 1.8148e+05 1.8148e+05 -2.2765e+09
 5.2 0.29935 1.0686e+08 1.0686e+08 4.3240e+09
 6.0 0.44042 2.5041e+10 2.5041e+10 -9.3744e+09
 7.5 0.49668 2.2069e+11 2.2069e+11 2.2042e+11
10.0 0.50000 2.5097e+11 2.5097e+11 2.5097e+11
largest equilibrium cell drop 6.378 kT/e
SG equilibrium relative error 4.4e-16
central spurious flux -2.618e+13 cm^-2 s^-1
random cases 400: central negative in 399, SG in 0
curved potential, flux errors at 20, 40, 80 cells: 1.51e-03, 3.68e-04, 9.13e-05
observed order 2.010
naive B relative error at x = 1e-09: 8.2e-08
success
```
